# Core-Correction Stress in Ultrasoft Pseudopotentials and Its Diagonal Volume Term

## Result and conventions

A pseudopotential calculation with a core correction evaluates the exchange-correlation (xc) energy at the sum of the valence density $n_v$ and a fixed core density $n_c$. The core density, often a smoothed partial core, belongs to the atoms and moves rigidly with them. In the local density approximation without spin,

$$E_{xc}=\int_\Omega F(n)\,d^3r,\qquad n=n_v+n_c,\qquad V_{xc}=\frac{dF}{dn},$$

where $\Omega$ is the cell volume and $F$ the xc energy per volume. The stress that arises through $n_c$ is

$$\sigma^{cc}_{\alpha\beta}=-\delta_{\alpha\beta}\sum_{\mathbf G}V^*_{xc}(\mathbf G)n_c(\mathbf G)-\frac1\Omega\sum_{\mathbf G\ne0}V^*_{xc}(\mathbf G)\sum_aS_a(\mathbf G)f_a'(G)\frac{G_\alpha G_\beta}{G}.\tag{1}$$

Here $f_a(G)$ is the radial form factor of the core of species $a$, and $S_a(\mathbf G)=\sum_{\tau\in a}e^{-i\mathbf G\cdot\boldsymbol\tau}$. The first term combines with the valence-only xc term:

$$\frac{E_{xc}-\int V_{xc}n_v}{\Omega}-\frac{\int V_{xc}n_c}{\Omega}=\frac{E_{xc}-\int V_{xc}(n_v+n_c)}{\Omega}.\tag{2}$$

The second term of (1) remains separate.

A strain moves points as $\mathbf r\to(1+\varepsilon)\mathbf r$, with $\varepsilon$ symmetric. Atoms keep their fractional coordinates. The stress is $\sigma_{\alpha\beta}=\Omega^{-1}\partial E/\partial\varepsilon_{\alpha\beta}$, so tension is positive and the pressure is $-\mathrm{tr}\,\sigma/3$. The derivative is the symmetric tensor in $dE=\sum_{\alpha\beta}(\partial E/\partial\varepsilon_{\alpha\beta})\,d\varepsilon_{\alpha\beta}$. Fourier coefficients are $A(\mathbf G)=\Omega^{-1}\int_\Omega A\,e^{-i\mathbf G\cdot\mathbf r}d^3r$.

## Simple case: one core in a uniformly scaled cell

Put one spherical core $\rho(r)$ at the origin of each cell. Integrating the periodic sum of cores over one cell is the same as integrating one core over all space, so

$$n_c(\mathbf G)=\frac1\Omega\int\rho(r)e^{-i\mathbf G\cdot\mathbf r}d^3r=\frac{f(G)}\Omega .$$

The angular integral is $2\pi\int_{-1}^{1}e^{-iGru}du=4\pi\sin(Gr)/(Gr)$. With $j_0(x)=\sin x/x$ and $j_0'=-j_1$,

$$f(G)=4\pi\int_0^\infty r^2\rho\,j_0(Gr)\,dr,\qquad f'(G)=-4\pi\int_0^\infty r^3\rho\,j_1(Gr)\,dr.\tag{3}$$

The extra power of $r$ comes from differentiating the argument $Gr$.

Now scale all cell vectors by $\lambda$. The volume becomes $\lambda^3\Omega$ and each reciprocal vector becomes $\mathbf G/\lambda$. At $\lambda=1$,

$$\frac{d\Omega}{d\ln\lambda}=3\Omega,\qquad\frac{dG}{d\ln\lambda}=-G,\qquad \frac{dn_c(\mathbf G)}{d\ln\lambda}=-\frac{3f+Gf'}{\Omega}.\tag{4}$$

The 3 comes from the prefactor $1/\Omega$. The derivative $f'$ appears because the same Fourier label now samples the fixed function $f$ at another wave number.

**Limit: well-separated cores.** The density at the centre of a rigid core cannot change when distant neighbours move away. That density is $\sum_{\mathbf G}n_c(\mathbf G)$. In a large cell the sum becomes $\Omega\int d^3G/(2\pi)^3$, and (4) gives

$$\frac{dn_c(0)}{d\ln\lambda}=-\int\frac{d^3G}{(2\pi)^3}(3f+Gf')=-\int\frac{d^3G}{(2\pi)^3}\nabla_{\mathbf G}\cdot(\mathbf Gf)=0,$$

provided $f$ falls faster than $G^{-3}$, so that the surface term vanishes. The volume part and the radial part cancel at the centre. Keeping the volume part alone would lower the peak of a core that is supposed to be rigid.

**Limit: $G=0$.** Since $j_1(x)\simeq x/3$ for small $x$,

$$f'(G)\simeq-\frac G3\,4\pi\int_0^\infty r^4\rho\,dr .\tag{5}$$

Thus $f'(0)=0$, and (4) reduces to $-3N_c/\Omega$ with $N_c=f(0)$. The mean core density falls as $1/\Omega$ while the core charge per cell stays fixed.

## General strain and several atoms

A lattice vector becomes $(1+\varepsilon)\mathbf R$. The product $\mathbf G\cdot\mathbf R$ must stay an integer multiple of $2\pi$, so $\mathbf G$ becomes $(1+\varepsilon)^{-1}\mathbf G\simeq(1-\varepsilon)\mathbf G$. To first order

$$|\mathbf G'|^2=G^2-2\sum_{\alpha\beta}G_\alpha\varepsilon_{\alpha\beta}G_\beta,\qquad\frac{\partial G}{\partial\varepsilon_{\alpha\beta}}=-\frac{G_\alpha G_\beta}{G}.$$

The second relation follows from $d(G^2)=2G\,dG$. The determinant of $1+\varepsilon$ is $1+\mathrm{tr}\,\varepsilon$ to first order, hence $\partial\Omega/\partial\varepsilon_{\alpha\beta}=\Omega\delta_{\alpha\beta}$.

For an atom at $\boldsymbol\tau$, shifting the integration origin to the atom gives the factor $e^{-i\mathbf G\cdot\boldsymbol\tau}$. At fixed fractional coordinates this phase is invariant, for the same reason as $\mathbf G\cdot\mathbf R$. Therefore

$$n_c(\mathbf G)=\frac1\Omega\sum_aS_a(\mathbf G)f_a(G),$$

$$\frac{\partial n_c(\mathbf G)}{\partial\varepsilon_{\alpha\beta}}=-\delta_{\alpha\beta}n_c(\mathbf G)-\frac1\Omega\sum_aS_a(\mathbf G)f_a'(G)\frac{G_\alpha G_\beta}{G}.\tag{6}$$

By (5), the last term vanishes as $\mathbf G\to0$, so the sum over it omits $\mathbf G=0$.

**Limit: uniform scaling.** Setting $\varepsilon_{\alpha\beta}=\delta_{\alpha\beta}\,d\ln\lambda$ takes the trace of (6). Since $\mathrm{tr}\,\delta=3$ and $\sum_\alpha G_\alpha^2/G=G$, equation (4) returns.

The derivation uses spherical cores. A nonspherical core would have a form factor depending on the direction of $\mathbf G$, and that direction also changes under strain.

## From the core density to the stress

Write $\mathbf r$ in fractional coordinates $\mathbf s$, whose domain is a fixed unit cube. Then $d^3r=\Omega\,d^3s$ and

$$E_{xc}=\Omega\int F\big(n_v(\mathbf s)+n_c(\mathbf s)\big)d^3s .$$

The product and chain rules give

$$\frac{\partial E_{xc}}{\partial\varepsilon_{\alpha\beta}}=\delta_{\alpha\beta}E_{xc}+\Omega\int V_{xc}\left(\frac{\partial n_v}{\partial\varepsilon_{\alpha\beta}}+\frac{\partial n_c}{\partial\varepsilon_{\alpha\beta}}\right)d^3s,\tag{7}$$

with density derivatives at fixed $\mathbf s$. No derivative of $V_{xc}$ appears, because $F$ depends on strain through the density alone.

The core-correction stress is the last part of (7) divided by $\Omega$. For real periodic functions, orthogonality of the plane waves gives

$$\int AB\,d^3s=\sum_{\mathbf G}A(-\mathbf G)B(\mathbf G)=\sum_{\mathbf G}A^*(\mathbf G)B(\mathbf G).$$

Inserting (6) for $B$ and $V_{xc}$ for $A$ gives (1). The two terms carry different visible prefactors because $n_c(\mathbf G)$ already contains $1/\Omega$. The same relation gives $\sum_{\mathbf G}V_{xc}^*n_c=\Omega^{-1}\int_\Omega V_{xc}n_c\,d^3r$, the form used in (2).

The factor $\delta_{\alpha\beta}E_{xc}$ comes from the volume element and is shared by valence and core. It is not part of $\sigma^{cc}$; counting it there as well would duplicate it.

**Limit: uniform potential.** If $V_{xc}=V_0$ everywhere, the $\mathbf G=0$ coefficient alone survives, and

$$\sigma^{cc}_{\alpha\beta}=-\delta_{\alpha\beta}V_0N_c/\Omega,$$

where $N_c$ now counts all core electrons in the cell. The radial term vanishes.

## How the diagonal terms combine

Start with a norm-conserving valence density. At fixed plane-wave coefficients, each orbital is $\Omega^{-1/2}$ times a sum of exponentials whose phases are invariant at fixed $\mathbf s$. Its squared modulus is proportional to $1/\Omega$, so

$$\frac{\partial n_v}{\partial\varepsilon_{\alpha\beta}}=-\delta_{\alpha\beta}n_v .$$

Equation (7) divided by $\Omega$ becomes

$$\sigma^{xc}_{\alpha\beta}=\delta_{\alpha\beta}\frac{E_{xc}-\int V_{xc}n_v}{\Omega}+\sigma^{cc}_{\alpha\beta}.\tag{8}$$

Substituting (1) turns the diagonal into (2). There are two equivalent ways to organize the calculation. If the xc term subtracts the valence integral alone, the core term must contain its diagonal part. If the xc term already subtracts the integral with the total density, the core term must contain the radial part alone. In both cases $\int V_{xc}n_c$ is subtracted once.

**Limit: a linear energy function.** Take $F=V_0n$. Then $E_{xc}=V_0(N_v+N_c)$ depends on particle numbers alone and no strain can change it. Equation (8) gives

$$\frac{V_0(N_v+N_c)-V_0N_v-V_0N_c}{\Omega}=0,$$

and the radial term is zero because the potential is uniform. Subtracting the core integral zero times or twice would leave a false stress $\pm V_0N_c/\Omega$.

**Second limit: a power law.** For $F=Cn^p$, $V_{xc}n=pF$. The combined diagonal term is therefore $(1-p)E_{xc}/\Omega$. LDA exchange in SI units has

$$F_x=-\frac34\left(\frac3\pi\right)^{1/3}\frac{e^2}{4\pi\varepsilon_0}n^{4/3},\qquad V_x=-\left(\frac3\pi\right)^{1/3}\frac{e^2}{4\pi\varepsilon_0}n^{1/3},$$

so $p=4/3$ and the combined term is

$$\frac{E_x-\int V_xn}{\Omega}=-\frac{E_x}{3\Omega}>0.\tag{9}$$

This is the response of a density that dilutes everywhere as $1/\Omega$, for which $E_x\propto\Omega\,\Omega^{-4/3}=\Omega^{-1/3}$. The radial term corrects this picture for a core that does not dilute.

## The same stress in real space

Let $\mathbf d$ be the vector from a nucleus to a point of fixed fractional position. Under strain it becomes $(1+\varepsilon)\mathbf d$, and its length changes by $\sum d_\alpha\varepsilon_{\alpha\beta}d_\beta/d$. A rigid core therefore obeys

$$\frac{\partial\rho(d)}{\partial\varepsilon_{\alpha\beta}}=\rho'(d)\frac{d_\alpha d_\beta}{d}.$$

Using this in (7) gives

$$\sigma^{cc}_{\alpha\beta}=\frac1\Omega\sum_{\text{atoms}}\int V_{xc}\,\rho'(d)\frac{d_\alpha d_\beta}{d}\,d^3d,\tag{10}$$

where the sum covers atoms of one cell and each integral covers all space.

To recover (1), note that $\rho'd_\alpha d_\beta/d=d_\alpha\partial_\beta\rho$. Integration by parts gives $\int(\partial_\beta\rho)e^{-i\mathbf G\cdot\mathbf d}d^3d=iG_\beta f$, and a factor $d_\alpha$ in the integrand equals $i\partial/\partial G_\alpha$ acting on the transform. Hence

$$\int d_\alpha(\partial_\beta\rho)e^{-i\mathbf G\cdot\mathbf d}d^3d=i\frac{\partial}{\partial G_\alpha}(iG_\beta f)=-\delta_{\alpha\beta}f-f'\frac{G_\alpha G_\beta}{G}.$$

The single real-space expression contains both reciprocal terms.

The radial term has its own real-space form. Adding back the diagonal part changes the integrand of (10) to $V_{xc}(d_\alpha\partial_\beta\rho+\delta_{\alpha\beta}\rho)=V_{xc}\partial_\beta(d_\alpha\rho)$. Integrating by parts,

$$\sigma^{rad}_{\alpha\beta}=-\frac1\Omega\sum_{\text{atoms}}\int\rho\,d_\alpha\,\partial_\beta V_{xc}\,d^3d.\tag{11}$$

It is the first moment of the force density $-\rho\nabla V_{xc}$ on the core. Its trace is $-\Omega^{-1}\sum\int\rho\,d\,(\partial V_{xc}/\partial d)\,d^3d$, so it is negative when the outward slope of the potential, averaged with the weight $\rho\,d$, is positive.

**Limit: a narrow core in a given smooth potential.** Expand $\partial_\beta V_{xc}$ about the nucleus. The constant term integrates to zero, and spherical symmetry gives $\int\rho\,d_\alpha d_\gamma\,d^3d=\delta_{\alpha\gamma}\int\rho\,d^2d^3d/3$. The radial stress of one atom is then

$$-\frac{1}{3\Omega}\left(\int\rho\,d^2\,d^3d\right)\partial_\alpha\partial_\beta V_{xc}(\boldsymbol\tau).$$

At fixed core charge it vanishes as the square of the core width. The potential must be held fixed in this limit; an actual $V_{xc}$ sharpens as the core is narrowed, and the expansion then fails. For exchange, once a core of width $w$ and fixed charge dominates the density near the nucleus, $n\propto w^{-3}$ and $V_x\propto w^{-1}$, so the radial term (11) grows in magnitude as $1/w$.

## Adding the ultrasoft augmentation charge

An ultrasoft valence density is $n_v=n_{ps}+n_{aug}$. The smooth part $n_{ps}$ behaves as above. The augmentation part is

$$n_{aug}(\mathbf r)=\sum_{I,ij}b^I_{ij}Q_{ij}(\mathbf r-\boldsymbol\tau_I),\qquad b^I_{ij}=\sum_nf_n\langle\psi_n|\beta^I_i\rangle\langle\beta^I_j|\psi_n\rangle,$$

where $Q_{ij}$ are fixed augmentation functions, $\beta_i$ projectors and $f_n$ fixed orbital occupations. At fixed $b_{ij}$,

$$\frac{\partial n_{aug}(\mathbf G)}{\partial\varepsilon_{\alpha\beta}}=-\delta_{\alpha\beta}n_{aug}(\mathbf G)+\frac1\Omega\sum_{I,ij}b^I_{ij}e^{-i\mathbf G\cdot\boldsymbol\tau_I}\frac{\partial\tilde Q_{ij}(\mathbf G)}{\partial\varepsilon_{\alpha\beta}},$$

with $\tilde Q_{ij}$ the transform over all space. The first term ensures that the diagonal valence integral in (2) contains the full $n_v$, including augmentation. The second, contracted with $V_{xc}$, is an augmentation stress. For a spherical $Q$ it has the radial form found for the core; otherwise the angular dependence of $\tilde Q$ must be differentiated too.

The $b_{ij}$ also change, since the projectors are rigid while the plane waves stretch. This part belongs to the nonlocal stress. One further term comes from the constraint $\langle\psi_n|S|\psi_n\rangle=1$, where $S$ is the overlap operator. Let $c_n$ be the coefficient vector of an orbital. Stationarity reads $\partial E/\partial c_n^\dagger=f_n\epsilon_nSc_n$, with $\epsilon_n$ the orbital energy. Differentiating the constraint gives

$$dc_n^\dagger Sc_n+c_n^\dagger S\,dc_n=-c_n^\dagger(dS)c_n .$$

The orbital response therefore contributes $-\sum_nf_n\epsilon_nc_n^\dagger(dS)c_n$ to $dE$, and no derivative of the orbitals is needed. None of this alters (1), because $n_c$ depends on neither $c_n$ nor $b_{ij}$. The augmentation charge affects $\sigma^{cc}$ through the value of $V_{xc}$.

**Limit: no augmentation.** With $Q_{ij}=0$ and $S=1$, the additional augmentation and overlap terms vanish, and (8) is recovered for the xc part at fixed coefficients.

## A numerical case

The model cell has vectors $(4.0,0,0)$, $(0.6,4.2,0)$ and $(0.3,0.5,4.4)$ Å. The product of the diagonal entries gives $\Omega=73.92$ Å$^3$. It holds a smooth density of 8 electrons, $(8/\Omega)[1+0.3\cos2\pi s_1+0.2\cos2\pi(s_2-s_3)+0.1\sin2\pi(s_1+s_3)]$ in fractional coordinates, and two partial cores, A at $(0.10,0.20,0.15)$ and B at $(0.55,0.60,0.70)$:

- Core A has 2 electrons, width $w=0.5$ Å and a Gaussian profile $e^{-r^2/w^2}$.
- Core B has 1 electron, $w=0.6$ Å and profile $(1+r^2/w^2)e^{-r^2/w^2}$.

A Gaussian augmentation charge of 0.4 electron and width $w=0.6$ Å sits on atom A with fixed occupation. The densities are prescribed, not self-consistent, and the main numbers use exchange alone. They illustrate the xc bookkeeping, not the total stress of a material.

For a Gaussian core, $f=N_ce^{-G^2w^2/4}$ and $f'=-(Gw^2/2)f$. At $G=3$ Å$^{-1}$, core A has $f=2e^{-0.5625}=1.140$ and $f'=-0.375\times1.140=-0.427$ electron Å, as obtained from the radial integrals (3).

The energy integrals are $E_x=-77.411$ eV, $\int V_xn_v=-64.825$ eV and $\int V_xn_c=-38.390$ eV. With 1 eV/Å$^3$ equal to 160.218 GPa, the diagonal terms are

$$\frac{-77.411+64.825}{73.92}\times160.218=-27.28\ \text{GPa},$$

$$\frac{38.390}{73.92}\times160.218=83.21\ \text{GPa}.$$

Their sum is $55.93$ GPa, equal to $-E_x/(3\Omega)$ as (9) requires. Here the valence-only term has the opposite sign to the complete one. The reason follows from $E_x=\frac34\int V_xn$:

$$E_x-\int V_xn_v=\frac34\int V_xn_c-\frac14\int V_xn_v .$$

It is negative when three times the magnitude of the core integral exceeds that of the valence integral; here 115 eV exceeds 65 eV. Leaving out the core volume term would lower each normal stress by 83 GPa, and including it twice would raise each by the same amount.

The radial core term is $(-13.87,-14.21,-14.48)$ GPa for $(xx,yy,zz)$. Adding the diagonal core term gives

$$\sigma^{cc}_{xx}=83.21-13.87=69.34\ \text{GPa}=0.4328\ \text{eV/Å}^3 .$$

The $yy$ and $zz$ components are 69.00 and 68.73 GPa. Their positive sign follows from (10): $V_x$ is negative and neither core profile increases with $r$. The negative radial trace means, by (11), that the outward slope of $V_x$ averaged with the weight $\rho\,d$ is positive. All anisotropy of $\sigma^{cc}$ comes from the radial term, including the shear components of 0.47, $-0.23$ and 0.01 GPa for $yz$, $xz$ and $xy$.

The radial term of the spherical augmentation charge adds $-2.48$ GPa to $xx$; its diagonal part is already in the combined term. The complete exchange stress at fixed augmentation occupation is therefore $55.93-13.87-2.48=39.58$ GPa in that direction.

Three independent tests support these results. Rebuilding the rigid cores in strained cells and differencing the energy, with the volume factor and the valence density at each fractional position held fixed, reproduces all six components of $\sigma^{cc}$ within $3\times10^{-6}$ GPa. The real-space integral (10) agrees within $10^{-12}$ GPa on the same grid. Differencing the complete energy in all six strains agrees within $10^{-6}$ GPa, both for exchange and with Perdew–Wang correlation added.

The diagonal combination was also tested by a volume derivative, with a deviation of $1.2\times10^{-6}$ GPa. This size is the expected finite-step error. For a relative volume $x$, the energy varies as $x^{-1/3}$, whose third derivative at $x=1$ is $-28/27$. A central difference of step $h=2\times10^{-4}$ then errs by $(h^2/6)(28/27)|E_x|/\Omega$, which is $1.2\times10^{-6}$ GPa. The full set of values is in the numerical output.

## Where the formula needs more terms

If $F$ also depends on $|\nabla n|$, the gradient changes under strain even when $n(\mathbf s)$ does not. Equation (7) then lacks an explicit gradient term. A core that responds to its surroundings would likewise add the strain derivative of its shape, which (6) sets to zero. Finally, the derivative is taken with a fixed set of plane-wave labels; a calculation that adds or removes plane waves as the cell changes follows a different finite-basis energy curve.

## Computed values

```
cell vector 1 [A]: 4.0 0.0 0.0
cell vector 2 [A]: 0.6 4.2 0.0
cell vector 3 [A]: 0.3 0.5 4.4
cell volume [A^3]: 73.9200
Coulomb constant e^2/(4 pi eps0) [eV A]: 14.399645
smooth valence charge [electrons]: 8.0
core A fractional position: 0.1 0.2 0.15
core A charge [electrons], width [A], shape p: 2.0 0.5 0.0
core B fractional position: 0.55 0.6 0.7
core B charge [electrons], width [A], shape p: 1.0 0.6 1.0
augmentation fractional position: 0.1 0.2 0.15
augmentation charge [electrons], width [A], shape p: 0.4 0.6 0.0
core A, G=1.0 1/A: f=1.878826 electrons, f'=-0.234853 electrons A
core A, G=3.0 1/A: f=1.139566 electrons, f'=-0.427337 electrons A
core A, G=6.0 1/A: f=0.210798 electrons, f'=-0.158099 electrons A
core B, G=1.0 1/A: f=0.881030 electrons, f'=-0.224388 electrons A
core B, G=3.0 1/A: f=0.300724 electrons, f'=-0.258480 electrons A
core B, G=6.0 1/A: f=-0.011593 electrons, f'=-0.004399 electrons A
grid points per axis: 32
reciprocal cutoff [1/A]: 20.0
finite strain step: 0.0002
exchange energy E_x [eV]: -77.411258
integral V_x n_valence [eV]: -64.824880
integral V_x n_core [eV]: -38.390130
valence-only diagonal xc term [GPa]: -27.2803
core diagonal volume term [GPa]: 83.2086
combined diagonal xc term [GPa]: 55.9283
core radial term [GPa], xx yy zz: -13.8652 -14.2116 -14.4786
core radial term [GPa], yz xz xy: 0.4684 -0.2292 0.0065
core-correction stress [GPa], xx yy zz: 69.3434 68.9970 68.7300
core-correction stress [GPa], yz xz xy: 0.4684 -0.2292 0.0065
finite-difference core stress [GPa], xx yy zz: 69.3434 68.9970 68.7300
finite-difference core stress [GPa], yz xz xy: 0.4684 -0.2292 0.0065
augmentation radial term [GPa], xx yy zz: -2.4787 -2.3953 -2.4279
augmentation radial term [GPa], yz xz xy: 0.0674 -0.0259 0.0211
complete fixed-occupation x stress [GPa], xx yy zz: 39.5844 39.3214 39.0218
complete fixed-occupation x stress [GPa], yz xz xy: 0.5358 -0.2551 0.0276
core stress xx [eV/A^3]: 0.432807
1 eV/A^3 in GPa: 160.217663
form-factor slope error [electrons A]: 2.4e-10
core strain-test error [GPa]: 2.7e-06
real-space virial error [GPa]: 7.4e-13
volume-derivative error [GPa]: 1.2e-06
complete exchange strain-test error [GPa]: 8.6e-07
complete LDA-PW strain-test error [GPa]: 9.2e-07
core stress change on 40-point grid [GPa]: 9.6e-11
```
